# Conditioning of the Hylleraas monomial basis for helium in double precision: a program that tests the result

```python
# Overlap conditioning of the Hylleraas basis s^l t^p u^n exp(-s/2), p even, l+p+n <= Om,
# s=eta(r1+r2), t=eta(r1-r2), u=eta*r12, eta=2*zeta; helium, fixed nucleus, energies in hartree.
# S = overlap with unit diagonal, kappa = lmax/lmin, eps = 2^-53.
# Claims: kappa grows like rho^Om (up to powers), rho=[A+sqrt(A^2+3)]^2, A=2+sqrt2 (A=1: s only,
# A=3: s,u only); Cholesky of stored S breaks between the first Om with kappa*eps>=1 and one
# order past lmin<=eps; energy error << kappa*eps at the last Om with kappa*eps<1.  With X=s-u, Y=(u+t)/2, Z=(u-t)/2,
# S^-1 = B G^-1 B^T, B = scaled monomial coefficients, G = overlap of symmetrized Laguerre products.
import numpy as np, mpmath as mp, itertools
from math import comb, factorial, log, sqrt, exp
from fractions import Fraction as Fr
from scipy.linalg import solve_triangular, eigh
from scipy.sparse.linalg import eigsh, LinearOperator
from scipy.special import xlogy, gamma, eval_laguerre, roots_laguerre
from scipy.optimize import minimize
from scipy.constants import physical_constants as pc

OM, OE, eps, ZN, zeta = 24, 15, 2.0**-53, 2.0, 2.0
eta = 2*zeta
W = OM+1
mon = np.array([(K-p-n, p, n) for K in range(W) for p in range(0, K+1, 2) for n in range(K-p+1)])
lag = np.array([(K-b-c, b, c) for K in range(W) for b in range(K+1) for c in range(b, K-b+1)])
size = [int((mon.sum(1) <= K).sum()) for K in range(W)]
assert size == [int((lag.sum(1) <= K).sum()) for K in range(W)]
ml, mt, mu = mon.T
la, lb, lcc = lag.T
nf = np.where(lb == lcc, 0.5, 1/sqrt(2))

exact = {}
for L in range(2*OM+1):
    for P in range(0, 2*OM+1-L, 2):
        for M in range(2*OM+1-L-P):
            exact[L, P, M] = factorial(L+P+M+5)*(Fr(1, (P+1)*(M+P+3))-Fr(1, (P+3)*(M+P+5)))
def gather(f, dmax, N):
    tab = np.zeros((dmax+1,)*3)
    for k, v in exact.items():
        if sum(k) <= dmax:
            tab[k] = f(v, sum(k))
    return tab[ml[:N, None]+ml[:N], mt[:N, None]+mt[:N], mu[:N, None]+mu[:N]]
Sraw = gather(lambda v, D: float(v), 2*OM, size[OM])
nrm = np.sqrt(np.diag(Sraw))
Sn = Sraw/np.outer(nrm, nrm)

# monomial coefficients of Laguerre products
lc = np.array([[(-1)**p*comb(a, p)/factorial(p) for p in range(W)] for a in range(W)])
PX = np.zeros((W, W, W))
for l in range(W):
    for k in range(W-l):
        PX[:, l, k] = lc[:, l+k]*comb(l+k, k)*(-1)**k
hyz = {(j, k): np.convolve([comb(j, r) for r in range(j+1)],
       [comb(k, r)*(-1)**r for r in range(k+1)])/2.0**(j+k) for j in range(W) for k in range(W-j)}
col = {tuple(x): i for i, x in enumerate(lag.tolist())}
B = np.zeros((size[OM], size[OM]))
for b in range(W):
    for c in range(b, W-b):
        Q = np.zeros((W, W))
        for j in range(b+1):
            for k in range(c+1):
                r = np.arange(j+k+1)
                Q[j+k-r, r] += lc[b, j]*lc[c, k]*hyz[j, k]
        Qs = np.zeros((W, W, W))
        for k in range(W):
            Qs[k, k:] = Q[:W-k]
        T = (PX.reshape(W*W, W)@Qs.reshape(W, W*W)).reshape(W, W, W, W)
        for a in range(W-b-c):
            i = col[a, b, c]
            B[:, i] = 2*nf[i]*T[a][ml, mu, mt]*nrm
        if (b, c) == (2, 4):
            T324 = T[3].copy()

# generating function: series of 1/denominator against the explicit coefficient sum
sg, up, ta = np.exp(0.7j), np.exp(2.1j), np.exp(-1.3j)
xi = np.array([sg-up, (up+ta)/2, (up-ta)/2])
F = {}
for abc in itertools.product(range(4), range(3), range(5)):
    val = 1.0 if sum(abc) == 0 else 0.0
    for e in itertools.product((0, 1), repeat=3):
        if sum(e):
            val -= (-1)**sum(e)*(1-2*np.dot(xi, e))*F.get(tuple(x-y for x, y in zip(abc, e)), 0)
    F[abc] = val
gl, gu, gt = np.indices(T324.shape)
d = gl+gu+gt
assert abs((T324*sg**gl*up**gu*ta**gt*2.0**d*gamma(d+1.0)).sum()/F[3, 2, 4]-1) < 1e-9

# rate: closed form, location of the pole, and Stirling maximization in another orthogonal basis
rate = lambda A: (A+sqrt(A*A+3))**2
rho = rate(2+sqrt(2))
R = rho**-0.5
xs = np.array([-2, (1+1j)/2, (1-1j)/2])
g = R*R/(1-R*R)-R/(1-R*R)*abs(xs)/xs
assert np.allclose(abs(g/(1+g)), R, rtol=1e-12) and abs(1+2*xs@g) < 1e-12
def stirling_rate(active):
    e = lambda x: xlogy(x, x)
    def f(v):
        x = np.zeros(6)
        x[active] = np.exp(v-v.max())
        r, k2, i, m, j, z = x/x.sum()
        q = r+k2; k = k2/2; n = q+i+m
        return -(e(2*q-k2)-e(k)-e(q-k)-e(r)-q*log(2) + e(n+q+i)-e(i)-e(m)-e(2*q+i)
                 + e(1+n)/2+e(j+z)/2-e(z)-e(2*n+j)+e(2*n+2*j)/2-e(j))
    return exp(-2*minimize(f, np.zeros(len(active)), method='BFGS').fun)
print(f"eps = 2^-53 = {eps:.4e}; Z = {ZN:.0f}; zeta = {zeta:.2f} 1/a0 (all kappa, lambda dimensionless)")
for name, A, act in (("s", 1, [4, 5]), ("s,u", 3, [2, 3, 4, 5]), ("s,t,u", 2+sqrt(2), list(range(6)))):
    sr = stirling_rate(act)
    assert abs(sr/rate(A)-1) < 1e-5
    print(f"rate {name}: A = {A:.4f}, pole formula {rate(A):.4f}, Stirling maximum {sr:.4f}")
print(f"1/R = {1/R:.4f}, ln rho = {log(rho):.4f}, digits per order = {np.log10(rho):.4f}")

# G from the three-term recurrence, tested by quadrature below
J = np.diag(2.0*np.arange(W+1)+1)-np.diag(np.arange(1.0, W+1), 1)-np.diag(np.arange(1.0, W+1), -1)
pw = [np.eye(W+1), J, J@J]
G = np.zeros_like(B)
for cf, px, py, pz in ((1,2,1,0),(1,2,0,1),(2,1,2,0),(4,1,1,1),(2,1,0,2),(4,0,2,1),(4,0,1,2)):
    G += cf*pw[px][np.ix_(la, la)]*(pw[py][np.ix_(lb, lb)]*pw[pz][np.ix_(lcc, lcc)]
                                    + pw[py][np.ix_(lb, lcc)]*pw[pz][np.ix_(lcc, lb)])
G *= 2*np.outer(nf, nf)
for K in (6, 12, 24):
    ev = np.linalg.eigvalsh(G[:size[K], :size[K]])
    assert 8/(K+2)**3 <= ev[0] and ev[-1] <= (12*(K+2))**3
    print(f"Laguerre overlap G, Om={K}: min {ev[0]:.3e}, max {ev[-1]:.3e}, cond {ev[-1]/ev[0]:.3e}")
C = solve_triangular(np.linalg.cholesky(G), B.T, lower=True).T
def top(mv, N):
    if N < 300:
        return np.linalg.eigvalsh(mv(np.eye(N)))[-1]
    v0 = np.random.default_rng(1).normal(size=N)
    return eigsh(LinearOperator((N, N), matvec=mv, dtype=float), k=1, which='LA', v0=v0)[0][0]
lmin, lmax = np.ones(W), np.ones(W)
for K in range(1, W):
    N = size[K]
    Ck, Sk = np.ascontiguousarray(C[:N, :N]), np.ascontiguousarray(Sn[:N, :N])
    lmin[K] = 1/top(lambda v: Ck@(Ck.T@v), N)
    lmax[K] = top(lambda v: Sk@v, N)
    assert 1 <= lmax[K] <= N
kap = lmax/lmin
for K in list(range(1, 15))+[16, 20, 24]:
    print(f"Om={K:2d} N={size[K]:4d} lmax={lmax[K]:.4g} lmin={lmin[K]:.3e} kappa={kap[K]:.3e} ratio={kap[K]/kap[K-1]:.2f}")

# high-precision checks from the closed-form overlap
mp.mp.dps = 60
mpt = {k: mp.mpf(v.numerator)/v.denominator for k, v in exact.items() if sum(k) <= 24}
ms = [tuple(x) for x in mon.tolist()]
el = lambda i, j: mpt[ms[i][0]+ms[j][0], ms[i][1]+ms[j][1], ms[i][2]+ms[j][2]]
N = size[5]
Sm = mp.matrix([[el(i, j)/mp.sqrt(el(i, i)*el(j, j)) for j in range(N)] for i in range(N)])
evm = mp.eigsy(Sm, eigvals_only=True)
assert abs(float(max(evm)/min(evm))/kap[5]-1) < 1e-8
vmin = lambda K: np.linalg.eigh(C[:size[K], :size[K]]@C[:size[K], :size[K]].T)[1][:, -1]
N = size[12]
cv = [mp.mpf(float(x)) for x in vmin(12)/nrm[:N]]
ray = float(mp.fsum(cv[i]*mp.fdot((cv[j], el(i, j)) for j in range(N)) for i in range(N))
            / mp.fsum(cv[i]**2*el(i, i) for i in range(N)))
assert abs(ray/lmin[12]-1) < 1e-4
print(f"checks: mpmath kappa(5) = {float(max(evm)/min(evm)):.4e}; 60-digit Rayleigh quotient Om=12: {ray:.4e}")

ks = np.arange(12.0, W)
fit = np.linalg.lstsq(np.c_[ks**0, ks, np.log(ks), 1/ks], np.log(kap[12:]), rcond=None)[0]
assert abs(fit[1]/log(rho)-1) < 0.04
print(f"fit a+b*Om+p*ln Om+q/Om, Om 12-24: b={fit[1]:.3f}, exp(b)={exp(fit[1]):.1f}, p={fit[2]:.2f}")
print(f"mean digits per order, Om 4-12: {np.log10(kap[12]/kap[4])/8:.3f}")
for nm, ur in (("2^-53", eps), ("2^-113", 2.0**-113)):
    est = 6+log(1/(ur*kap[6]))/log(rho)
    assert kap[OM]*ur > 1
    cross = np.interp(-log(ur), np.log(kap), np.arange(W))
    assert abs(est-cross) < 0.15*cross
    print(f"roundoff {nm}={ur:.3e}: estimate from kappa(6), rho: Om*={est:.2f}; measured crossing {cross:.2f}")
Ok, Ol = int(np.argmax(kap*eps >= 1)), int(np.argmax(lmin <= eps))
print(f"Om_kappa (first kappa*eps>=1) = {Ok}; Om_lambda (first lmin<=eps) = {Ol}")
N = size[Ol]
dS = Sn[:N, :N]*gather(lambda v, D: float(Fr(float(v))/v-1), 2*Ol, N)
v = vmin(Ol)
assert np.linalg.norm(dS, 2) <= eps*lmax[Ol]
print(f"storage error at Om={Ol} in units of eps: norm {np.linalg.norm(dS, 2)/eps:.2f}, "
      f"bound {lmax[Ol]:.1f}, v.dS.v {v@dS@v/eps:.3f}, lmin {lmin[Ol]/eps:.3f}")
fails = []
for z20 in range(36, 45):
    Sz = gather(lambda v, D: float(v/Fr(z20, 10)**(D+6)), 32, size[16])
    first = 99
    for K in range(1, 17):
        try:
            np.linalg.cholesky(Sz[:size[K], :size[K]])
        except np.linalg.LinAlgError:
            first = K
            break
    fails.append(first)
assert min(fails) >= Ok and np.median(fails) <= Ol+1
print("first Cholesky failure, zeta=1.80..2.20 step 0.05 1/a0: Om =", fails)

# kinetic integrand against Cartesian finite differences
psi = lambda x: np.exp(-x[0]/2)*(1+0.3*x[0]*x[2]+0.2*x[1]**2*x[2]-0.1*x[2]**2)
def stu(r):
    a, b = np.linalg.norm(r[:3]), np.linalg.norm(r[3:])
    return np.array([a+b, a-b, np.linalg.norm(r[:3]-r[3:])])
grad = lambda f, x: np.array([(f(x+h)-f(x-h))/2e-5 for h in 1e-5*np.eye(len(x))])
r0 = np.array([0.4, -0.9, 0.7, 1.1, 0.3, -0.5])
s, t, u = stu(r0)
fs, ft, fu = grad(psi, stu(r0))
kin = fs*fs+ft*ft+fu*fu+(2*s*(u*u-t*t)*fs*fu+2*t*(s*s-u*u)*ft*fu)/(u*(s*s-t*t))
assert abs(kin/(0.5*(grad(lambda r: psi(stu(r)), r0)**2).sum())-1) < 1e-7

# reference Hamiltonian: Laguerre basis, exact Gauss-Laguerre quadrature
N = size[OE]
x, w = roots_laguerre(OE+2)
V0 = np.array([eval_laguerre(n, x) for n in range(OE+1)]).T*np.sqrt(w)[:, None]
V1 = V0-np.cumsum(V0, axis=1)
a, b, c = la[:N], lb[:N], lcc[:N]
def prod(fx, fy, fz):
    yz = fy[:, None, b]*fz[None, :, c]+fy[:, None, c]*fz[None, :, b]
    return (fx[:, None, None, a]*yz[None]*nf[:N]).reshape(-1, N)
f0, dX, dY, dZ = prod(V0, V0, V0), prod(V1, V0, V0), prod(V0, V1, V0), prod(V0, V0, V1)
X, Y, Z = (y.ravel()[:, None] for y in np.meshgrid(x, x, x, indexing='ij'))
s, t, u = X+Y+Z, Y-Z, Y+Z
fs, ft, fu = dX-f0/2, (dY-dZ)/2, -dX+(dY+dZ)/2
wt = u*(s*s-t*t)
assert abs(f0.T@(wt*f0)-G[:N, :N]).max() < 1e-11*abs(G[:N, :N]).max()
cross = fs.T@(s*(u*u-t*t)*fu)+ft.T@(t*(s*s-u*u)*fu)
Hl = eta**2*(fs.T@(wt*fs)+ft.T@(wt*ft)+fu.T@(wt*fu)+cross+cross.T)+eta*f0.T@((s*s-t*t-4*ZN*s*u)*f0)

# monomial Hamiltonian in double precision from closed-form integrals
DI = 2*OE+4
I3 = np.array([[[factorial(L+P+M+2)/((P+1)*(P+M+2)) for M in range(DI)] for P in range(DI)] for L in range(DI)])
l, p, n, one = ml[:N], mt[:N], mu[:N], np.ones(N)
def pair(A, Bt, wts):
    out = np.zeros((N, N))
    for ca, *sa in A:
        for cb, *sb in Bt:
            for cw, *sw in wts:
                idx = tuple(np.clip(y[:, None]+y+sa[k]+sb[k]+sw[k], 0, None) for k, y in enumerate((l, p, n)))
                out += cw*np.outer(ca, cb)*I3[idx]
    return out
o0, os_, ot, ou = [(one,0,0,0)], [(l,-1,0,0), (-one/2,0,0,0)], [(p,0,-1,0)], [(n,0,0,-1)]
wv = [(1,2,0,1), (-1,0,2,1)]
cross = pair(os_, ou, [(1,1,0,2), (-1,1,2,0)])+pair(ot, ou, [(1,2,1,0), (-1,0,1,2)])
Hm = (eta**2*(pair(os_, os_, wv)+pair(ot, ot, wv)+pair(ou, ou, wv)+cross+cross.T)
      + eta*pair(o0, o0, [(1,2,0,0), (-1,0,2,0), (-4*ZN,1,0,1)]))/np.outer(nrm[:N], nrm[:N])
Eref = []
for K in range(OE+1):
    N = size[K]
    ev, y = eigh(Hl[:N, :N], G[:N, :N], subset_by_index=[0, 0])
    E = ev[0]
    Eref.append(E)
    cc = abs(B[:N, :N]@y[:, 0])
    bound = eps*cc@(abs(Hm[:N, :N])+abs(E)*Sn[:N, :N])@cc
    try:
        err = eigh(Hm[:N, :N], Sn[:N, :N], eigvals_only=True)[0]-E
        msg = f"{err:+.1e} Eh"
    except np.linalg.LinAlgError:
        err, msg = np.inf, "Cholesky fails"
    if K < Ok:   # factor 10: several roundings per element; 1e-10: accuracy of the reference solve
        assert abs(err) < 10*bound+1e-10
    if K == Ok-1:
        assert abs(err) < 1e-3*kap[K]*eps
    if K in (0, 4, 6) or 8 <= K <= 14:
        print(f"Om={K:2d} Eref={E:.10f} Eh |c|^2={cc@cc:.1e} bound={bound:.1e} Eh double-ref: {msg}")
assert abs(Eref[0]-(zeta**2-2*ZN*zeta+5*zeta/8)) < 1e-12
assert np.all(np.diff(Eref) < 1e-10)
Eh = pc['Hartree energy'][0]
print(f"Eref(Om={OE}) = {Eref[OE]:.10f} Eh = {Eref[OE]*Eh:.8e} J (1 Eh = {Eh:.8e} J)")
print(f"Eref({Ok-1})-Eref({OE}) = {Eref[Ok-1]-Eref[OE]:.2e} Eh; kappa*eps at Om={Ok-1}: {kap[Ok-1]*eps:.3f}")
print("all assertions hold")
```

It prints:

```
eps = 2^-53 = 1.1102e-16; Z = 2; zeta = 2.00 1/a0 (all kappa, lambda dimensionless)
rate s: A = 1.0000, pole formula 9.0000, Stirling maximum 9.0000
rate s,u: A = 3.0000, pole formula 41.7846, Stirling maximum 41.7846
rate s,t,u: A = 3.4142, pole formula 52.4558, Stirling maximum 52.4558
1/R = 7.2426, ln rho = 3.9600, digits per order = 1.7198
Laguerre overlap G, Om=6: min 9.235e-01, max 1.058e+04, cond 1.146e+04
Laguerre overlap G, Om=12: min 2.041e-01, max 8.144e+04, cond 3.990e+05
Laguerre overlap G, Om=24: min 3.596e-02, max 6.798e+05, cond 1.891e+07
Om= 1 N=   3 lmax=2.856 lmin=3.069e-02 kappa=9.306e+01 ratio=93.06
Om= 2 N=   7 lmax=5.942 lmin=9.941e-04 kappa=5.977e+03 ratio=64.23
Om= 3 N=  13 lmax=10.27 lmin=3.204e-05 kappa=3.204e+05 ratio=53.61
Om= 4 N=  22 lmax=16.19 lmin=1.011e-06 kappa=1.602e+07 ratio=49.98
Om= 5 N=  34 lmax=23.8 lmin=3.107e-08 kappa=7.660e+08 ratio=47.82
Om= 6 N=  50 lmax=33.46 lmin=9.293e-10 kappa=3.601e+10 ratio=47.01
Om= 7 N=  70 lmax=45.27 lmin=2.712e-11 kappa=1.669e+12 ratio=46.36
Om= 8 N=  95 lmax=59.61 lmin=7.744e-13 kappa=7.698e+13 ratio=46.12
Om= 9 N= 125 lmax=76.57 lmin=2.170e-14 kappa=3.529e+15 ratio=45.84
Om=10 N= 161 lmax=96.51 lmin=5.982e-16 kappa=1.613e+17 ratio=45.72
Om=11 N= 203 lmax=119.5 lmin=1.626e-17 kappa=7.349e+18 ratio=45.55
Om=12 N= 252 lmax=145.9 lmin=4.367e-19 kappa=3.341e+20 ratio=45.46
Om=13 N= 308 lmax=175.8 lmin=1.161e-20 kappa=1.514e+22 ratio=45.33
Om=14 N= 372 lmax=209.4 lmin=3.055e-22 kappa=6.855e+23 ratio=45.26
Om=16 N= 525 lmax=288.6 lmin=2.066e-25 kappa=1.397e+27 ratio=45.13
Om=20 N= 946 lmax=500 lmin=8.646e-32 kappa=5.782e+33 ratio=45.16
Om=24 N=1547 lmax=791 lmin=3.166e-38 kappa=2.498e+40 ratio=46.01
checks: mpmath kappa(5) = 7.6599e+08; 60-digit Rayleigh quotient Om=12: 4.3671e-19
fit a+b*Om+p*ln Om+q/Om, Om 12-24: b=3.959, exp(b)=52.4, p=-4.85
mean digits per order, Om 4-12: 1.665
roundoff 2^-53=1.110e-16: estimate from kappa(6), rho: Om*=9.14; measured crossing 9.25
roundoff 2^-113=9.630e-35: estimate from kappa(6), rho: Om*=19.64; measured crossing 20.15
Om_kappa (first kappa*eps>=1) = 10; Om_lambda (first lmin<=eps) = 11
storage error at Om=11 in units of eps: norm 5.82, bound 119.5, v.dS.v 0.051, lmin 0.146
first Cholesky failure, zeta=1.80..2.20 step 0.05 1/a0: Om = [11, 11, 11, 11, 11, 11, 11, 10, 11]
Om= 0 Eref=-2.7500000000 Eh |c|^2=1.0e+00 bound=6.1e-16 Eh double-ref: -3.6e-15 Eh
Om= 4 Eref=-2.9037135146 Eh |c|^2=4.8e-01 bound=1.7e-15 Eh double-ref: -3.1e-15 Eh
Om= 6 Eref=-2.9037229916 Eh |c|^2=8.3e-01 bound=6.7e-15 Eh double-ref: -1.4e-14 Eh
Om= 8 Eref=-2.9037240925 Eh |c|^2=4.7e+00 bound=7.2e-14 Eh double-ref: +1.3e-14 Eh
Om= 9 Eref=-2.9037242338 Eh |c|^2=1.7e+01 bound=3.0e-13 Eh double-ref: +5.0e-14 Eh
Om=10 Eref=-2.9037243010 Eh |c|^2=7.0e+01 bound=1.4e-12 Eh double-ref: -2.4e-14 Eh
Om=11 Eref=-2.9037243346 Eh |c|^2=3.1e+02 bound=7.2e-12 Eh double-ref: Cholesky fails
Om=12 Eref=-2.9037243524 Eh |c|^2=1.5e+03 bound=3.8e-11 Eh double-ref: Cholesky fails
Om=13 Eref=-2.9037243622 Eh |c|^2=7.4e+03 bound=2.1e-10 Eh double-ref: Cholesky fails
Om=14 Eref=-2.9037243678 Eh |c|^2=3.8e+04 bound=1.2e-09 Eh double-ref: Cholesky fails
Eref(Om=15) = -2.9037243711 Eh = -1.26594970e-17 J (1 Eh = 4.35974472e-18 J)
Eref(9)-Eref(15) = 1.37e-07 Eh; kappa*eps at Om=9: 0.392
all assertions hold
```
